# Hubbard U from Constrained d Occupations in LAPW: The Anisimov-Gunnarsson Scheme

## One electron, three energies

Take an iron atom in a sphere of radius 1.40 Å and impose its 3d occupation. If one spin-down 3d electron is added while the 4s charge is held fixed at one electron, the spin-up 3d level rises by 16.2 eV. The sphere then changes its net charge; it is taken in empty space with the potential zero at infinity, and 10.3 eV of the rise is the constant $e^2$ divided by the sphere radius. If the electron is taken from the 4s shell of the same sphere, the level rises by 4.3 eV. The interaction $U$ that belongs to this second process is 2.7 eV. The first drop is screening. The second comes from the energy of the electron's source, which the d level alone does not contain.

The Anisimov-Gunnarsson constraint accounts for both. One site of a supercell gets a d shell with imposed occupations and no hopping, everything else relaxes, and two runs give

$$
\begin{aligned}
U={}&\varepsilon_{d\uparrow}\!\left(\tfrac n2+\tfrac12,\tfrac n2\right)-\varepsilon_{d\uparrow}\!\left(\tfrac n2+\tfrac12,\tfrac n2-1\right)\\
&-\varepsilon_F\!\left(\tfrac n2+\tfrac12,\tfrac n2\right)+\varepsilon_F\!\left(\tfrac n2+\tfrac12,\tfrac n2-1\right).
\end{aligned}\tag{1}
$$

The arguments are the spin-up and spin-down d occupations $(n_\uparrow,n_\downarrow)$ of the special site, and $n$ is its reference filling. Atomic units are used in the algebra. The theory is Kohn-Sham theory with fractional occupations, so $U$ inherits the approximations of the functional and depends on the chosen d function.

## Cutting the hopping in LAPW

Inside a muffin-tin sphere of radius $R$, the valence d channel is built from $u(r,E_l)$, the radial solution at the linearization energy $E_l$, and its energy derivative $\dot u$. With $E_l$ near the 3d level these two functions describe the 3d orbital well, and it hybridizes with the neighbours. The constraint needs two changes on the special site:

1. The 3d shell is solved as a core shell with imposed $n_\uparrow$ and $n_\downarrow$. Its charge enters the self-consistent density, but it has no matrix elements with the valence basis.
2. The valence $E_l$ for $l=2$ is moved far above the bands. Any local orbital that could restore 3d character is removed.

The second change works because solutions at distant energies are nearly orthogonal. Let $P=rR_l$ be the radial function times $r$, with $P_E$ the solution at energy $E$ and $P_d$ the 3d function at $\varepsilon_d$. Both obey $-\tfrac12P''+wP=EP$ with their own energy, where $w$ is the potential plus the centrifugal term. Multiply the equation for $P_E$ by $P_d$, the one for $P_d$ by $P_E$, subtract and integrate. The terms in $w$ cancel, and $P_E''P_d-P_d''P_E$ is the derivative of $P_E'P_d-P_d'P_E$, which vanishes at the origin. Hence

$$
(E-\varepsilon_d)\int_0^R P_EP_d\,dr=-\tfrac12\left[P_E'P_d-P_d'P_E\right]_{r=R}. \tag{2}
$$

The right side needs a 3d amplitude or slope at the surface, which is small for a compact shell. For normalized $P_E$ at high energy the slope $P_E'$ grows as $\sqrt E$, so the overlap falls at least as fast as $E^{-1/2}$. This covers $u$ only. The derivative $\dot u$ can keep much 3d character even where $u$ has lost it, and an $E_l$ a few tens of eV above the 3d level may not be enough. The fraction of the 3d function held by the pair should therefore be checked.

In the iron sphere, with $E_l$ 2 eV above the 3d level, the span of $u$ and $\dot u$ holds a fraction 0.99999 of the 3d function. With $E_l$ 300 eV above it, the fraction is 0.004, and with the surface condition of the 3d level the lowest d energy this pair can reach lies 243 eV above the reservoir level. No valence 3d state is left near the occupied bands.

## What hopping would add

A hybridized level resists a change of occupation even without interaction. Consider one spin, a level at energy $\lambda$ relative to $E_F=0$, and a wide flat band with density of states $\rho$ at the site, coupled by $V$. Eliminating the band gives the level a self-energy $-i\Gamma$ with $\Gamma=\pi V^2\rho$. Its spectral function is a Lorentzian, so

$$
n(\lambda)=\int_{-\infty}^0\frac{\Gamma/\pi}{(\omega-\lambda)^2+\Gamma^2}\,d\omega
=\frac12-\frac1\pi\arctan\frac\lambda\Gamma ,\qquad \lambda=\Gamma\cot(\pi n). \tag{3}
$$

Let $\mathcal E(\lambda)$ be the ground-state energy with $\lambda$ included, so that $\mathcal E'=n$ by the Hellmann-Feynman theorem. The energy without the constraining term is $e(n)=\mathcal E(\lambda)-\lambda n$. Differentiation gives

$$
\frac{de}{dn}=\mathcal E'\frac{d\lambda}{dn}-\frac{d\lambda}{dn}n-\lambda=-\lambda,
\qquad
\frac{d^2e}{dn^2}=-\frac{d\lambda}{dn}=\frac{\pi\Gamma}{\sin^2\pi n}. \tag{4}
$$

At half filling the curvature is $\pi\Gamma$ per spin. If both spins change together, $e_{\rm tot}(N)=2e(N/2)$ has curvature $\pi\Gamma/2$. This is kinetic energy and should not be counted as interaction, since DFT+U keeps the hopping explicitly.

A level coupled to the centre of a long chain with hopping $t=1$ eV checks this. The density of states there at mid-band is $\rho=1/(2\pi t)$, so $\Gamma=V^2/(2t)$. For $V=0.4$ eV, $\Gamma=0.080$ eV and $\pi\Gamma=0.251$ eV; energies of the diagonalized chain, extrapolated in its length, agree with this within 1%. At $V=0.3$ eV the formula gives 0.141 eV, and the chain again agrees within 1%. The term vanishes as $V^2$.

Without interaction and with a fixed $E_F$ the energy is $e(n_\uparrow)+e(n_\downarrow)$, which has no mixed derivative. Formula (1) is a mixed difference, so this particular term would not enter it additively. The cut is needed there for another reason: a hybridized d state is a resonance spread over many eigenstates. Its occupation can be steered through $\lambda$, but there is no single $\varepsilon_d$ to insert in (1).

## From the total energy to the level formula

**Derivative with respect to occupation.** Write the energy as

$$
E=\sum_i f_i\langle\phi_i|T|\phi_i\rangle+\int v_{\rm ext}\rho\,d^3r+E_{\rm H}[\rho]+E_{xc}[\rho_\uparrow,\rho_\downarrow], \tag{5}
$$

where $\rho=\sum_if_i|\phi_i|^2$. Changing $f_i$ has a direct effect, $\langle\phi_i|T+v_{\rm eff}|\phi_i\rangle=\varepsilon_i$, and an indirect one through the relaxing orbitals. The latter is

$$
\sum_jf_j\left(\langle\delta\phi_j|h|\phi_j\rangle+\text{c.c.}\right)
=\sum_jf_j\varepsilon_j\,\delta\langle\phi_j|\phi_j\rangle=0,
$$

because each orbital is an eigenstate and stays normalized. This is Janak's theorem, $\partial E/\partial f_i=\varepsilon_i$. It holds for the core d shell and the valence states together if both feel the potential derived from the same energy. In LAPW the basis itself follows the potential, so the theorem also presumes a basis good enough for that dependence not to matter.

**Fixed electron number.** The supercell is neutral in both runs. An electron put into the d shell must leave the rest of the system, whose energy changes by $-\varepsilon_F$ per electron removed. Therefore

$$
\left.\frac{dE}{dn_\uparrow}\right|_{N,n_\downarrow}=\varepsilon_{d\uparrow}-\varepsilon_F\equiv f(n_\uparrow,n_\downarrow). \tag{6}
$$

This is the origin of the Fermi-level terms.

**One whole electron.** Let $m=n/2+\tfrac12$. Integrating (6) over a unit interval centred on $m$, with $f$ expanded in $s=n_\uparrow-m$, gives

$$
\begin{aligned}
E(m+\tfrac12,n_\downarrow)-E(m-\tfrac12,n_\downarrow)
&=\int_{-1/2}^{1/2}\!\left(f+f's+\tfrac12f''s^2+\dots\right)ds\\
&=f(m,n_\downarrow)+\tfrac1{24}f''(m,n_\downarrow)+\dots
\end{aligned}\tag{7}
$$

The odd term integrates to zero and $\int s^2ds=1/12$. The level at half an added electron thus stands for the energy of a whole one, relaxation included.

**The difference.** Use (7) with $n_\downarrow=n/2$ and with $n_\downarrow=n/2-1$, and subtract:

$$
\begin{aligned}
U_E\equiv{}&E(\tfrac n2+1,\tfrac n2)-E(\tfrac n2,\tfrac n2)\\
&-E(\tfrac n2+1,\tfrac n2-1)+E(\tfrac n2,\tfrac n2-1)\\
={}&f(m,\tfrac n2)-f(m,\tfrac n2-1)+\tfrac1{24}\left[f''(m,\tfrac n2)-f''(m,\tfrac n2-1)\right]+\dots
\end{aligned}\tag{8}
$$

The first two terms of the last line are formula (1). Its leading error is the difference of two curvature terms, not their size.

## Is it U or U − J?

Compare with an atomic-limit energy that can serve as the double-counting term of DFT+U, with $N=n_\uparrow+n_\downarrow$:

$$
E=\tfrac U2N(N-1)-\tfrac J2\sum_\sigma n_\sigma(n_\sigma-1),\qquad
\frac{\partial E}{\partial n_\sigma}=U(N-\tfrac12)-J(n_\sigma-\tfrac12). \tag{9}
$$

Between the two runs of (1), $N$ changes by one and $n_\uparrow$ does not, so the level changes by $U$. If instead $n_\uparrow$ changes by one at fixed $n_\downarrow$, it changes by $U-J$. At $(n/2+\tfrac12,n/2-\tfrac12)$ the splitting is

$$
\varepsilon_{d\downarrow}-\varepsilon_{d\uparrow}=J(n_\uparrow-n_\downarrow)=J, \tag{10}
$$

so a third run gives $J$, provided the host has no magnetic order of its own. A magnetic host can add its own exchange splitting to this difference.

The same distinction appears in the energies. In (8) the two states with $n$ electrons are $(n/2,n/2)$ and $(n/2+1,n/2-1)$. Since $(n/2+1)^2+(n/2-1)^2=n^2/2+2$, the second lies lower by $J$ in model (9). Using the unpolarized state twice, as in $E(n+1)+E(n-1)-2E(n)$, would therefore give $U-J$. A DFT+U form with separate parameters takes $U$ and $J$; a form with one effective parameter takes $U-J$.

## What the Fermi-level terms do

They have two jobs. The first is to remove the potential zero. In a periodic crystal the average potential is a convention, and two runs with different charge distributions need not share a reference. A constant $c$ added to the potential of one run moves its $\varepsilon_d$ and $\varepsilon_F$ equally and cancels in $f$. In the example, a shift of 3.0 eV in the second run changes the bare d-level difference from 4.278 to 1.278 eV and leaves $U$ at 2.707 eV.

The second job is to charge the electron to its source. For a rigid host band with density of states $g$ per cell, both spins counted, removing one electron from $L$ cells lowers $\varepsilon_F$ by about $1/(Lg)$, which adds $+1/(Lg)$ to $U$. For a chain with $g=1/(\pi t)$ and $t=1$ eV this is 0.0314 eV at $L=100$ and 0.0157 eV at $L=200$; the changes computed with a thermal smearing of 0.1 eV are 0.0313 and 0.0156 eV. A smearing much smaller than the level spacing, which is $4\pi t/L$ at mid-band, would expose the discrete levels, and the estimate would no longer hold. This finite-size term vanishes for a large supercell, while the alignment of the potential zero remains necessary.

## The iron sphere, number by number

The example replaces the supercell by a single neutral sphere, treated in the nonrelativistic local spin-density approximation. There are eight 3d and 4s electrons, and $n=7$. Each surface condition has a reason. A d tail without neighbours decays outside as $r^{-l-1}$ at zero kinetic energy, so the logarithmic derivative $S R_l'(S)/R_l(S)$ at the sphere radius $S$ is $-l-1=-3$. The 4s function has zero slope, as at the bottom of a band. The p core shells take the decaying value $-2$; zero slope there would raise $U$ by 0.001 eV. The 4s charge is divided equally between the spins, so the derivative with respect to it is the mean 4s level, and this mean serves as $\varepsilon_F$.

| Run | $(n_\uparrow,n_\downarrow)$, 4s | $\varepsilon_{d\uparrow}$ (eV) | $\varepsilon_F$ (eV) |
|---|---|---|---|
| A | (4, 3.5), 0.5 | 4.234 | −6.570 |
| B | (4, 2.5), 1.5 | −0.044 | −8.141 |

The d level contributes $4.234+0.044=4.278$ eV. The reservoir contributes $-(-6.570+8.141)=-1.571$ eV. Their sum is

$$U=4.278-1.571=2.707\ \text{eV}=0.0995\ \text{hartree}.$$

The total energies support this. Along the path of run A the energy step is 10.7799 eV, equal to the integral of $f$ to the digits given; along the path of run B both are 8.0685 eV. Their difference is $U_E=2.711$ eV. Each midpoint level misses its own step by 0.02 to 0.03 eV, but the errors nearly cancel: 0.0041 eV remains, against 0.0042 eV predicted by the $f''/24$ terms.

The signs can be read from a linear model of the levels, with effective couplings that include orbital relaxation. Let $\varepsilon_d$ change by $U_{dd}$ per d electron and $U_{ds}$ per 4s electron, and $\varepsilon_F$ by $U_{ds}$ and $U_{ss}$. Moving one electron from 4s to 3d gives

$$
\Delta\varepsilon_d=U_{dd}-U_{ds},\quad \Delta\varepsilon_F=U_{ds}-U_{ss},\quad
U=U_{dd}-2U_{ds}+U_{ss}. \tag{11}
$$

The run pair with fixed 4s charge gives $U_{dd}=16.2$ eV. Then $U_{ds}=16.2-4.3=11.9$ eV and $U_{ss}=11.9-1.6=10.3$ eV. Each of the three contains the constant $1/S$, which is 10.3 eV, from the potential zero at infinity; it cancels in $\Delta\varepsilon_d$, $\Delta\varepsilon_F$ and $U$, so only their differences are free of this convention. The reservoir correction is negative because a 4s electron is repelled more by a 3d electron than by another 4s electron. Here $\varepsilon_F$ rises when the d shell gains an electron, opposite to the rigid host. The reservoir shares the site with the d shell, so its level feels both changes of charge directly, and the stronger 3d-4s repulsion decides the sign. This term is therefore a local interaction and not the finite-size term of a large metal.

One feature is unexpected: the d level lies 10.8 eV and 8.1 eV above the reservoir level in the two runs. With free occupations, d electrons would flow into the 4s state. The constraint forbids this, and (6) does not require equilibrium between the shells. The large offset also shows that a 4s band bottom is a crude substitute for a Fermi level. The surface condition of the d function matters as well: zero slope or zero amplitude at the surface, in place of the decaying tail, changes $U$ by about 1 eV, down or up respectively. The radius matters too: $U$ is 2.56 eV at 1.30 Å and 2.81 eV at 1.50 Å. The neutral sphere also forces the whole screening electron into the 4s state of the same site, which a real metal need not do. The value 2.7 eV thus illustrates the scheme and is not a value for solid iron, which needs a converged supercell with its own bands.

Finally, the run at (4, 3) gives $J=0.814$ eV and hence $U-J=1.893$ eV. The same-spin difference, computed separately, is 1.895 eV. This agreement is no test of model (9), because any energy that is symmetric in the two spins and at most cubic in the occupations gives the same relation exactly. The model also takes its parameters as constant, which they are not: the midpoint levels lie 0.02 to 0.03 eV above their steps, so by (7) $f''$ is about $-0.6$ to $-0.7$ eV, and the slope $f'$, which is $U-J$ in the model, falls by that amount per electron moved into the d shell.

## Algorithm

```
choose n, a supercell and one special site
make the site inequivalent to all others
on this site:
    put the d shell into the core
    set valence E_l(l=2) far above the bands
    remove d local orbitals of the valence basis
for (nu, nd) in [(n/2+1/2, n/2),
                 (n/2+1/2, n/2-1),
                 (n/2+1/2, n/2-1/2)]:
    core d occupations = (nu, nd)
    valence electrons = N_total - N_core
    iterate to self-consistency, cell neutral
    store e_up, e_dn, e_F
f1, f2 = (e_up - e_F) of runs 1 and 2
U = f1 - f2
J = e_dn - e_up of run 3 (nonmagnetic host)
repeat in a larger supercell until U settles
```

A relativistic core code splits the shell into $d_{3/2}$ and $d_{5/2}$. If each spin occupation is spread over them as 4:6, Janak's theorem makes the relevant level the same weighted mean, $0.4\,\varepsilon_{3/2}+0.6\,\varepsilon_{5/2}$.

**Cost.** $U$ takes two self-consistent supercell runs and $J$ a third. With full diagonalization the time per k-point grows as the cube of the number of atoms. The number of k-points can fall in inverse proportion to it, which leaves quadratic growth. The energy route (8) needs four runs and subtracts large total energies.

**Stability.** The imposed d occupation cannot respond to its own level, so that feedback is absent from the iteration. Valence charge can still slosh and needs the usual mixing. The density of one run is a good start for the next. If each of the four levels in (1) is converged to within $\delta$, the error of $U$ from this source is at most $4\delta$.

## Where the scheme fails

**Insulators.** Inside a gap $\varepsilon_F$ is not defined by the electron count. If the valence band is exactly full at the reference filling, the first run of (1) takes half an electron out of it and the second puts half an electron into the conduction band. The two Fermi levels then differ by the gap, which enters $U$ in full, and the energy difference (8) contains it too. To keep it out of (1), the same band edge must serve as $\varepsilon_F$ in both runs.

**Extended d shells.** The core treatment presumes a shell that fits the sphere. If much of the charge leaks out, the surface term in (2) grows, the cut becomes incomplete, and the result depends on how the core tail is handled.

**Nearly empty or full shells.** Each spin holds between 0 and 5 electrons. The paths behind (8) reach $n/2+1$ and $n/2-1$, so they require $2\le n\le8$. Outside this range the difference must be centred elsewhere.

**Small supercells.** The special site interacts with its periodic images, and the screening charge may not fit into the cell. The rigid-band estimate $1/(Lg)$ covers neither effect, so convergence has to be checked with the full calculation.

**Screening by the d shell itself.** The imposed d occupation cannot change in response to the added electron, as intended for a parameter that acts within that shell. The radial d function still relaxes, however, and this lowers $U$. The d electrons of the other sites remain itinerant and do screen. The resulting $U$ belongs to a model in which the correction acts on the same d function; with another projector or sphere radius it should be computed again.

The numerical output below lists the levels, energy differences and model checks used here.

## Computed values

```
sphere radius                       1.40 angstrom
nuclear charge                      26
reference d electrons n             7
3d + 4s electrons                   8
run A: d up, d down, 4s             4.0, 3.5, 0.5 electrons
run A: e_d up                       4.234 eV
run A: e_F (mean 4s level)          -6.570 eV
run A: e_d - e_F                    10.804 eV
run B: d up, d down, 4s             4.0, 2.5, 1.5 electrons
run B: e_d up                       -0.044 eV
run B: e_F (mean 4s level)          -8.141 eV
run B: e_d - e_F                    8.097 eV
d-level difference A-B              4.278 eV
Fermi-level correction              -1.571 eV
U from level formula                2.707 eV
U from level formula                0.0995 hartree
path A: integral of e_d - e_F       10.7799 eV
path A: total-energy difference     10.7799 eV
path B: integral of e_d - e_F       8.0685 eV
path B: total-energy difference     8.0685 eV
U from total energies               2.711 eV
midpoint error, found               0.0041 eV
midpoint error, predicted           0.0042 eV
potential shift in run B            3.0 eV
  d-level difference after shift    1.278 eV
  U after shift                     2.707 eV
J from spin splitting               0.814 eV
U - J                               1.893 eV
same-spin level difference          1.895 eV
U with 4s charge fixed at 1         16.155 eV
linearization energy above e_d      2 eV
  3d weight in span(u, udot)        0.99999
  lowest d energy minus e_F         10.81 eV
linearization energy above e_d      300 eV
  3d weight in span(u, udot)        0.00424
  lowest d energy minus e_F         243.34 eV
chain hopping                       1.0 eV
V = 0.3 eV: Gamma                 0.0450 eV
  kinetic curvature, pi*Gamma       0.1415, 0.1414 eV
V = 0.4 eV: Gamma                 0.0800 eV
  kinetic curvature, pi*Gamma       0.2509, 0.2513 eV
host smearing                       0.1 eV
L = 100: e_F change, 1/(L g)      0.03128, 0.03142 eV
L = 200: e_F change, 1/(L g)      0.01564, 0.01571 eV
```
